# Adjoint Optimization of Pulse and Purge Times in Atomic Layer Deposition: test program

```python
"""Optimal pulse and purge times of a two-precursor atomic layer cycle.

Result under test: on the periodic cycle the derivative of a saturation or
overlap measure J with respect to the duration of one phase is the Hamiltonian
lambda.f of that phase, lambda being the periodic adjoint. These derivatives
drive a constrained minimisation of the cycle time.

Species 0 = BCl3 (A), species 1 = NH3 (B). theta = fraction of A-terminated
sites. State: two chamber pressures (Pa), theta on the flat top, theta in the
cells of a hole from mouth to bottom, and the overlap tally (site layers).
Phases: 0 pulse A, 1 purge, 2 pulse B, 3 purge.
Measures J: bottom sites missed by A, bottom sites missed by B, overlap growth.
SI units inside; kinetic and reactor parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize

TEMPERATURE = 900.0
KT = const.k * TEMPERATURE
TORR = const.torr
MASS = np.array([117.17, 17.03]) * 1e-3 / const.N_A
SPEED = np.sqrt(8 * KT / (np.pi * MASS))
STICK = np.array([5e-4, 2e-4])
SITES = 5e18
DIAMETER, DEPTH = 100e-9, 5e-6
WAFER = np.pi * 0.15**2
OPEN_FRACTION = 0.03
HOLES = OPEN_FRACTION * WAFER / (np.pi * DIAMETER**2 / 4)
FLAT = WAFER * (1 - OPEN_FRACTION)
VOLUME, PUMP = 1e-3, 1e-2
TAU = VOLUME / PUMP
FLOW_SCCM = np.array([30.0, 50.0])
SCCM = 1e-6 * const.atm / (const.k * 273.15) / 60
FEED = FLOW_SCCM * SCCM * KT / VOLUME
TOTAL_PRESSURE = 0.5 * TORR
LIMITS = np.array([0.01, 0.01, 0.01])
SIGN = np.array([1.0, -1.0])


class Reactor:
    def __init__(self, diameter=DIAMETER, cells=10, extra_area=0.0, steps=48):
        self.m, self.steps = cells, steps
        self.n = cells + 3
        self.h2 = 3 * STICK * (DEPTH / diameter)**2
        lap = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
        lap[0, 0], lap[-1, -1] = 3, 1
        self.lap = np.array([lap, lap]) * cells**2
        self.diag = np.arange(cells)
        area = np.full(cells + 1, HOLES * np.pi * diameter * DEPTH / cells)
        area[0] = FLAT + extra_area
        self.area = area
        self.load = KT * SITES * area / VOLUME
        self.rate = STICK * SPEED / (4 * KT * SITES)
        self.start = np.zeros(self.n)

    def rhs(self, y, phase):
        p, theta = y[:2], y[2:-1]
        free = np.array([1 - theta, theta])
        matrix = self.lap.copy()
        matrix[:, self.diag, self.diag] += self.h2[:, None] * free[:, 1:]
        inverse = np.linalg.inv(matrix)
        gas = np.ones((2, self.m + 1))
        gas[:, 1:] = 2 * self.m**2 * inverse[:, :, 0]
        r = (self.rate * p)[:, None] * gas * free
        f = np.empty(self.n + 1)
        f[:2] = -p / TAU - r @ self.load
        if phase == 0:
            f[0] += FEED[0]
        elif phase == 2:
            f[1] += FEED[1]
        f[2:-1] = r[0] - r[1]
        f[-1] = r[1, 0] if phase < 2 else r[0, 0]
        return f, (p, free, gas, inverse)

    def transpose_product(self, w, stage, phase):
        """Rows of w times the Jacobian of rhs, using the adjoint hole field."""
        p, free, gas, inverse = stage
        weight = (SIGN[:, None, None] * w[None, :, 2:-1]
                  - w[:, :2].T[:, :, None] * self.load)
        weight[1 if phase < 2 else 0, :, 0] += w[:, -1]
        out = np.zeros_like(w)
        per_pressure = self.rate[:, None] * gas * free
        out[:, :2] = (-w[:, :2] / TAU
                      + (weight @ per_pressure[:, :, None])[:, :, 0].T)
        field = (weight[:, :, 1:] * free[:, None, 1:]) @ inverse
        core = weight.copy()
        core[:, :, 1:] -= self.h2[:, None, None] * field
        slope = (-SIGN * self.rate * p)[:, None, None] * gas[:, None, :]
        out[:, 2:-1] = (slope * core).sum(axis=0)
        return out

    def cycle(self, start, times):
        y = np.append(start, 0.0)
        marks, tape = [y], []
        for phase, duration in enumerate(times):
            h = duration / self.steps
            part = []
            for _ in range(self.steps):
                k1, s1 = self.rhs(y, phase)
                k2, s2 = self.rhs(y + h / 2 * k1, phase)
                k3, s3 = self.rhs(y + h / 2 * k2, phase)
                k4, s4 = self.rhs(y + h * k3, phase)
                mean = (k1 + 2 * k2 + 2 * k3 + k4) / 6
                part.append((k1, k2, k3, mean, s1, s2, s3, s4))
                y = y + h * mean
            tape.append(part)
            marks.append(y)
        return marks, tape

    def settle(self, times):
        """Repeat the cycle until it is periodic; return measures and record."""
        start = self.start
        for _ in range(40):
            marks, tape = self.cycle(start, times)
            new = marks[-1][:-1]
            change = np.max(np.abs(new - start))
            start = new
            if change < 1e-10:
                break
        else:
            raise RuntimeError("cycle did not become periodic")
        self.start = start
        values = np.array([1 - marks[2][-2], marks[4][-2], marks[4][-1]])
        return values, marks, tape

    def adjoint(self, times, marks, tape):
        """Periodic gradient, frozen-start gradient, Hamiltonians at phase ends."""
        n = self.n
        w = np.zeros((3 + n, n + 1))
        w[1, n - 1] = 1
        w[2, n] = 1
        w[3:, :n] = np.eye(n)
        grad = np.zeros((3 + n, 4))
        edges = [None] * 4
        for phase in (3, 2, 1, 0):
            if phase == 1:
                w[0, n - 1] -= 1
            w_end = w.copy()
            h = times[phase] / self.steps
            for k1, k2, k3, mean, s1, s2, s3, s4 in reversed(tape[phase]):
                y4 = self.transpose_product(h / 6 * w, s4, phase)
                y3 = self.transpose_product(h / 3 * w + h * y4, s3, phase)
                y2 = self.transpose_product(h / 3 * w + h / 2 * y3, s2, phase)
                y1 = self.transpose_product(h / 6 * w + h / 2 * y2, s1, phase)
                grad[:, phase] += (w @ mean + y4 @ k3 + y3 @ k2 / 2
                                   + y2 @ k1 / 2) / self.steps
                w = w + y1 + y2 + y3 + y4
            edges[phase] = (w.copy(), w_end)
        closing = w[:3, :n] @ np.linalg.inv(np.eye(n) - w[3:, :n])
        total = grad[:3] + closing @ grad[3:]
        ham = np.zeros((2, 3, 4))
        for phase in range(4):
            for side in range(2):
                edge = edges[phase][side]
                lam = edge[:3] + closing @ edge[3:]
                f, _ = self.rhs(marks[phase + side], phase)
                ham[side, :, phase] = lam @ f
        return total, grad[:3], ham


def transient_reference(times, cells=20):
    """Separate solver: hole gas keeps its own time derivative, stiff method."""
    m = cells
    diffusion = DIAMETER * SPEED / 3

    def rhs(_, y, feed, first_half):
        p = y[:2]
        pore = y[2:2 + 2 * m].reshape(2, m)
        theta = y[2 + 2 * m:3 + 3 * m]
        local = np.column_stack([p, pore])
        flux = ((STICK * SPEED / (4 * KT))[:, None] * local
                * np.array([1 - theta, theta]))
        drift = np.zeros((2, m + 1))
        drift[:, 0] = 2 * (p - pore[:, 0])
        drift[:, 1:m] = pore[:, :-1] - pore[:, 1:]
        drift *= diffusion[:, None] * m / DEPTH
        d_pore = ((drift[:, :-1] - drift[:, 1:]) * m / DEPTH
                  - 4 / DIAMETER * KT * flux[:, 1:])
        d_p = (feed - p / TAU - KT * flux[:, 0] * FLAT / VOLUME
               - drift[:, 0] * OPEN_FRACTION * WAFER / VOLUME)
        wrong = flux[1] if first_half else flux[0]
        tally = np.array([wrong[0], wrong[-1], flux[0, 0]]) / SITES
        return np.concatenate([d_p, d_pore.ravel(),
                               (flux[0] - flux[1]) / SITES, tally])

    y = np.zeros(6 + 3 * m)
    for _ in range(2):
        y[-3:] = 0
        ends = []
        for phase, duration in enumerate(times):
            feed = np.array([FEED[0] * (phase == 0), FEED[1] * (phase == 2)])
            run = solve_ivp(rhs, (0, duration), y, method="BDF", rtol=1e-6,
                            atol=1e-9, args=(feed, phase < 2))
            assert run.success
            y = run.y[:, -1]
            ends.append(y)
    measures = np.array([1 - ends[1][-4], ends[3][-4], ends[3][-3]])
    swing = ends[1][2 + 2 * m] - ends[3][2 + 2 * m]
    return measures, ends[3][-2], ends[3][-1], swing


reactor = Reactor()

# Gradient test on a recipe with short purges, where cycles influence each other.
trial = np.array([0.40, 0.25, 0.25, 0.20])
trial_values, marks, tape = reactor.settle(trial)
total, frozen, ham = reactor.adjoint(trial, marks, tape)
log_total = total / trial_values[:, None]
log_frozen = frozen / trial_values[:, None]
log_ham = ham / trial_values[None, :, None]
difference = np.zeros((3, 4))
for k in range(4):
    shift = np.zeros(4)
    shift[k] = 1e-3
    up = np.log(reactor.settle(trial + shift)[0])
    down = np.log(reactor.settle(trial - shift)[0])
    difference[:, k] = (up - down) / 2e-3
gradient_error = np.max(np.abs(log_total - difference))
assert gradient_error < 5e-3, gradient_error
row_scale = np.max(np.abs(log_total), axis=1)[:, None]
# The Hamiltonian is constant only up to the error of the time steps.
ham_error = np.max(np.abs(log_ham - log_total[None]) / row_scale)
assert ham_error < 0.01, ham_error
assert abs(log_frozen[2, 3]) < 0.2 * abs(log_total[2, 3])

# Constrained minimisation with adjoint gradients.
cache = {}


def evaluate(times):
    key = tuple(times)
    if key not in cache:
        cache.clear()
        cache[key] = reactor.settle(np.array(times))
    return cache[key]


def slack(times):
    return np.log(LIMITS) - np.log(evaluate(times)[0])


def slack_gradient(times):
    values, record, steps = evaluate(times)
    return -reactor.adjoint(times, record, steps)[0] / values[:, None]


first_guess = np.array([0.8, 0.7, 0.6, 0.7])
guess_values = reactor.settle(first_guess)[0]
answer = minimize(np.sum, first_guess, jac=lambda t: np.ones(4),
                  method="SLSQP", bounds=[(0.15, 2.0)] * 4,
                  constraints={"type": "ineq", "fun": slack,
                               "jac": slack_gradient},
                  options={"ftol": 1e-9, "maxiter": 40})
best = answer.x
values, marks, tape = reactor.settle(best)
log_gradient = reactor.adjoint(best, marks, tape)[0] / values[:, None]
price = np.linalg.lstsq(-log_gradient.T, np.ones(4), rcond=None)[0]
kkt_error = np.max(np.abs(-log_gradient.T @ price - 1))
assert np.max(np.abs(np.log(values / LIMITS))) < 1e-4, values
assert np.all(price > 0) and kkt_error < 5e-3, (price, kkt_error)
assert np.argmin(marks[2][2:-1]) == reactor.m
assert np.argmax(marks[4][2:-1]) == reactor.m
overlap_b = marks[2][-1]
overlap_a = marks[4][-1] - overlap_b
assert abs(overlap_a / overlap_b - 1) < 0.15, (overlap_a, overlap_b)
assert abs(price[2] / (2 * TAU) - 1) < 0.15, price


def restored_time(last_purge, log_limits):
    """Cycle time after the first three durations restore the constraints."""
    times = best.copy()
    times[3] = last_purge
    for _ in range(30):
        miss = np.log(reactor.settle(times)[0]) - log_limits
        if np.max(np.abs(miss)) < 2e-5:
            return times.sum()
        times[:3] -= np.linalg.solve(log_gradient[:, :3], miss)
    raise RuntimeError("constraints not restored")


log_limits = np.log(LIMITS)
rise = np.array([restored_time(best[3] + s, log_limits) - best.sum()
                 for s in (-0.02, 0.02)])
assert np.all(rise > 5e-4), rise
change = np.array([0, 0, 0.05])
price_direct = (restored_time(best[3], log_limits - change)
                - restored_time(best[3], log_limits + change)) / 0.1
assert abs(price_direct / price[2] - 1) < 0.03, (price_direct, price[2])

# Independent transient solver on a finer grid.
ref, ref_bottom_overlap, growth, swing = transient_reference(best)
ref_error = np.max(np.abs(ref / values - 1))
# The tolerance covers the different depth grids (10 and 20 cells).
assert ref_error < 0.05, (ref, values)
assert ref[2] > ref_bottom_overlap
assert abs(growth - swing - ref[2]) < 1e-4

# Size of neglected effects.
density = 2100.0
unit_mass = (10.81 + 14.007) * 1e-3 / const.N_A
thickness = growth * SITES * unit_mass / density
narrow = DIAMETER - 2 * 50 * thickness
narrow_values = Reactor(diameter=narrow).settle(best)[0]
gap = VOLUME / WAFER
hot_wall = WAFER + 2 * np.pi * 0.15 * gap
wall_values = Reactor(extra_area=hot_wall).settle(best)[0]
free_path = KT / (np.sqrt(2) * np.pi * (0.4e-9)**2 * TOTAL_PRESSURE)
mixing = free_path * SPEED[0] / 3
uptake_speed = STICK[0] * SPEED[0] / 4 * reactor.area.sum() / WAFER
biot = uptake_speed * gap / mixing
hole_time = DEPTH**2 / (DIAMETER * SPEED[0] / 3)
left_a = marks[2][0] * VOLUME / KT / (SITES * reactor.area.sum())
left_b = marks[4][1] * VOLUME / KT / (SITES * reactor.area.sum())
dead_volume = 0.01 * np.exp(best[3] / TAU - best[3] / 1.0)
binding = KT / const.e * np.log(1e13 * best[1] / 0.01)


def row(numbers, digits=4):
    return "  ".join(f"{x:.{digits}f}" for x in numbers)


print(f"Temperature {TEMPERATURE:.0f} K; total pressure {TOTAL_PRESSURE/TORR:.2f} Torr")
print(f"Hole diameter {DIAMETER*1e9:.0f} nm; depth {DEPTH*1e9:.0f} nm; open fraction {OPEN_FRACTION:.2f}")
print(f"Volume {VOLUME*1e3:.1f} L; pump speed {PUMP*1e3:.1f} L/s; residence time {TAU:.3f} s")
print("Flows BCl3, NH3 (sccm):", row(FLOW_SCCM, 0))
print("Sticking probabilities BCl3, NH3:", row(STICK, 5))
print(f"Site density {SITES*1e-18:.1f} per nm2; wafer area {WAFER:.4f} m2")
print(f"Total reactive area {reactor.area.sum():.3f} m2")
print("Mean speeds BCl3, NH3 (m/s):", row(SPEED, 1))
print("Pressures without uptake BCl3, NH3 (Torr):", row(FEED * TAU / TORR))
print("Flat-surface rates at these pressures (1/s):", row(reactor.rate * FEED * TAU, 2))
print("Hole numbers h^2 = 3 s (L/d)^2:", row(reactor.h2, 3))
print("Order of measures: bottom missed by A, missed by B, overlap")
print("Order of times: pulse A, purge, pulse B, purge")
print("Trial recipe (s):", row(trial, 2))
print("Trial measures (site fraction or layer):", row(trial_values, 5))
print(f"Adjoint minus finite difference, largest (1/s): {gradient_error:.1e}")
print(f"Hamiltonian minus gradient, largest relative to row: {ham_error:.1e}")
print(f"Trial d ln overlap/d last purge, periodic (1/s): {log_total[2, 3]:.3f}")
print(f"Same with frozen start state (1/s): {log_frozen[2, 3]:.3f}")
print(f"First guess (s): {row(first_guess, 2)}; cycle {first_guess.sum():.2f} s")
print("First-guess measures:", "  ".join(f"{x:.2e}" for x in guess_values))
print("Limits of the measures:", row(LIMITS, 3))
print(f"Optimal times (s): {row(best)}")
print(f"Optimal cycle time {best.sum():.4f} s; optimizer iterations {answer.nit}")
print("Optimal measures:", row(values, 6))
for name, line in zip(("missed by A", "missed by B", "overlap"), log_gradient):
    print(f"d ln({name})/dt (1/s):", row(line, 3))
print("Multipliers (s per unit log limit):", row(price))
print(f"KKT residual {kkt_error:.1e}; overlap multiplier by re-solving {price_direct:.4f} s")
print("Cycle-time rise for last purge -0.02, +0.02 s (ms):", row(rise * 1e3, 3))
print(f"Overlap from leftover BCl3 {overlap_a:.5f}, leftover NH3 {overlap_b:.5f} layer")
print(f"BCl3 at end of pulse A {marks[1][0]/TORR:.4f}, when B starts {marks[2][0]/TORR:.6f} Torr")
print(f"NH3 at end of pulse B {marks[3][1]/TORR:.4f}, when A starts {marks[4][1]/TORR:.6f} Torr")
print("Transient finer-grid measures:", row(ref, 6))
print(f"Largest relative difference from them {ref_error:.4f}")
print(f"Overlap at hole bottom {ref_bottom_overlap:.6f} layer")
print(f"Top growth {growth:.5f} = coverage swing {swing:.5f} + overlap {ref[2]:.5f} layer")
print(f"Growth per cycle {thickness*1e9:.4f} nm at assumed density {density/1000:.1f} g/cm3")
print(f"Time for 10 nm: {10e-9/thickness*best.sum():.0f} s; first guess {10e-9/thickness*first_guess.sum():.0f} s")
print("Neglected effects:")
print(f"BCl3 diffusion time in hole {hole_time*1e6:.2f} us")
print(f"Mean free path {free_path*1e6:.0f} um; Knudsen number {free_path/DIAMETER:.0f}")
print(f"Hole-mouth resistance / hole resistance {2*DIAMETER/(3*DEPTH):.4f}")
print(f"Chamber gap {gap*1e3:.1f} mm; mixing number (uptake/diffusion) {biot:.3f}")
print(f"Measures with {hot_wall:.3f} m2 reactive hot wall:", row(wall_values, 5))
print(f"Measures after 50 cycles, hole {narrow*1e9:.1f} nm:", row(narrow_values, 5))
print(f"NH3 amount (not overlap) still in 1% dead volume after last purge, 1 s release / main tail with pumping alone: {dead_volume:.2f}")
print(f"Leftover gas / all sites: BCl3 {left_a:.5f}, NH3 {left_b:.5f}")
print(f"Binding for <1% desorption in first purge, 1e13 1/s prefactor: {binding:.2f} eV")
print("all good")
```

Output:

```
Temperature 900 K; total pressure 0.50 Torr
Hole diameter 100 nm; depth 5000 nm; open fraction 0.03
Volume 1.0 L; pump speed 10.0 L/s; residence time 0.100 s
Flows BCl3, NH3 (sccm): 30  50
Sticking probabilities BCl3, NH3: 0.00050  0.00020
Site density 5.0 per nm2; wafer area 0.0707 m2
Total reactive area 0.493 m2
Mean speeds BCl3, NH3 (m/s): 403.3  1057.8
Pressures without uptake BCl3, NH3 (Torr): 0.1252  0.2087
Flat-surface rates at these pressures (1/s): 13.54  23.68
Hole numbers h^2 = 3 s (L/d)^2: 3.750  1.500
Order of measures: bottom missed by A, missed by B, overlap
Order of times: pulse A, purge, pulse B, purge
Trial recipe (s): 0.40  0.25  0.25  0.20
Trial measures (site fraction or layer): 0.18013  0.04452  0.02811
Adjoint minus finite difference, largest (1/s): 2.3e-04
Hamiltonian minus gradient, largest relative to row: 2.8e-05
Trial d ln overlap/d last purge, periodic (1/s): -8.382
Same with frozen start state (1/s): 0.001
First guess (s): 0.80  0.70  0.60  0.70; cycle 2.80 s
First-guess measures: 1.54e-03  1.93e-05  4.91e-04
Limits of the measures: 0.010  0.010  0.010
Optimal times (s): 0.6596  0.3639  0.3358  0.3788
Optimal cycle time 1.7382 s; optimizer iterations 7
Optimal measures: 0.010000  0.010000  0.010000
d ln(missed by A)/dt (1/s): -13.138  -0.286  1.067  -0.123
d ln(missed by B)/dt (1/s): 0.408  -0.129  -22.934  -0.352
d ln(overlap)/dt (1/s): 0.796  -5.061  2.257  -5.059
Multipliers (s per unit log limit): 0.0897  0.0666  0.1908
KKT residual 5.5e-12; overlap multiplier by re-solving 0.1911 s
Cycle-time rise for last purge -0.02, +0.02 s (ms): 5.177  3.407
Overlap from leftover BCl3 0.00502, leftover NH3 0.00498 layer
BCl3 at end of pulse A 0.1120, when B starts 0.002747 Torr
NH3 at end of pulse B 0.1578, when A starts 0.003160 Torr
Transient finer-grid measures: 0.010002  0.010001  0.009993
Largest relative difference from them 0.0007
Overlap at hole bottom 0.003952 layer
Top growth 1.00353 = coverage swing 0.99354 + overlap 0.00999 layer
Growth per cycle 0.0985 nm at assumed density 2.1 g/cm3
Time for 10 nm: 177 s; first guess 284 s
Neglected effects:
BCl3 diffusion time in hole 1.86 us
Mean free path 262 um; Knudsen number 2622
Hole-mouth resistance / hole resistance 0.0133
Chamber gap 14.1 mm; mixing number (uptake/diffusion) 0.141
Measures with 0.084 m2 reactive hot wall: 0.01462  0.01502  0.00785
Measures after 50 cycles, hole 90.2 nm: 0.01242  0.00952  0.01109
NH3 amount (not overlap) still in 1% dead volume after last purge, 1 s release / main tail with pumping alone: 0.30
Leftover gas / all sites: BCl3 0.01197, NH3 0.01376
Binding for <1% desorption in first purge, 1e13 1/s prefactor: 2.60 eV
all good
```
